# The Fröhlich constant of a carrier in a polar oxide: a program that tests the result

```python
"""
Result under test: the Frohlich constant of a carrier coupled to LO phonons,
  alpha = e^2/(4 pi eps0 hbar) * (1/eps_inf - 1/eps_s) * sqrt(m/(2 hbar omega)),
for m = 0.3 electron masses, hbar*omega = 50 meV, eps_inf = 4, eps_s = 9.
eps_inf: electronic dielectric constant; eps_s: static dielectric constant;
omega: LO phonon frequency; m: band mass; kappa = 1/eps_inf - 1/eps_s;
polaron radius r_p = sqrt(hbar/(2 m omega)).
The coupling is checked against electrostatics, and the weak-coupling shift,
phonon number and mass against direct integration of second-order sums.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import erf

e, hbar, eps0, m_e, k_B = (const.e, const.hbar, const.epsilon_0,
                           const.m_e, const.k)
rydberg_eV = const.value("Rydberg constant times hc in eV")


def frohlich_alpha(mass_ratio, phonon_eV, eps_inf, eps_s):
    kappa = 1 / eps_inf - 1 / eps_s
    return (e**2 / (4 * np.pi * eps0 * hbar) * kappa
            * np.sqrt(mass_ratio * m_e / (2 * phonon_eV * e)))


def polaron_radius_nm(mass_ratio, phonon_eV):
    return 1e9 * hbar / np.sqrt(2 * mass_ratio * m_e * phonon_eV * e)


# Inputs
mass_ratio, phonon_eV, eps_inf, eps_s = 0.3, 0.050, 4.0, 9.0
temperature = 300.0        # K
spacing_nm = 0.33          # rough cation spacing
film_mobility = 20.0       # cm2/Vs, rough
hole_mass_ratio = 3.0      # round heavy-hole mass

mass = mass_ratio * m_e
omega = phonon_eV * e / hbar
kappa = 1 / eps_inf - 1 / eps_s
alpha = frohlich_alpha(mass_ratio, phonon_eV, eps_inf, eps_s)
radius = polaron_radius_nm(mass_ratio, phonon_eV)

# Rydberg form, and the rounding of the value
root_factor = np.sqrt(rydberg_eV * mass_ratio / phonon_eV)
assert abs(kappa * root_factor / alpha - 1) < 1e-8
assert abs(alpha - 1.25) < 0.005 < abs(alpha - 1.26)

# Ionic displacement w at fixed D (units eps0 = 1, ionic charge = 1)
spring = 1 / (eps_s - eps_inf)
D_field = 1.7


def ionic_energy(w):
    return (D_field - w)**2 / (2 * eps_inf) + spring * w**2 / 2


relaxed = minimize_scalar(ionic_energy)
released = ionic_energy(0.0) - relaxed.fun
assert abs(released / (kappa * D_field**2 / 2) - 1) < 1e-8
step = 0.1
curvature_LO = (ionic_energy(step) - 2 * ionic_energy(0.0)
                + ionic_energy(-step)) / step**2
assert abs(curvature_LO / spring - eps_s / eps_inf) < 1e-9
phonon_TO_eV = phonon_eV * np.sqrt(spring / curvature_LO)
alpha_wrong_TO = frohlich_alpha(mass_ratio, phonon_TO_eV, eps_inf, eps_s)

# A linearly displaced quantum oscillator is lowered by V^2/(hbar omega)
levels = np.arange(60)
ladder = np.diag(np.sqrt(levels[1:]), 1)
V_test = 0.8
H_osc = np.diag(levels.astype(float)) + V_test * (ladder + ladder.T)
assert abs(np.linalg.eigvalsh(H_osc)[0] + V_test**2) < 1e-9

# Gaussian charge: relaxation energy by field integral and by phonon mode sum
width_nm = 1.0


def enclosed_charge(t):
    return erf(t / np.sqrt(2)) - np.sqrt(2 / np.pi) * t * np.exp(-t*t / 2)


field_integral = (quad(lambda t: (enclosed_charge(t) / t)**2, 0, 10)[0]
                  + quad(lambda t: (enclosed_charge(t) / t)**2,
                         10, np.inf)[0])
relax_field_eV = (kappa * e / (8 * np.pi * eps0 * width_nm * 1e-9)
                  * field_integral)
relax_modes_eV = (2 * alpha * radius * phonon_eV / np.pi
                  * quad(lambda q: np.exp(-(q * width_nm)**2),
                         0, np.inf)[0])
assert abs(relax_field_eV / relax_modes_eV - 1) < 1e-6

# Second-order sums from the electrostatic coupling, in eV and nm
coupling = e / eps0 * 1e9 * kappa * phonon_eV / 2
kinetic = hbar**2 / (2 * mass * e) * 1e18
cosines, weights = np.polynomial.legendre.leggauss(40)


def phonon_sum(k, power):
    def integrand(q):
        gap = phonon_eV + kinetic * (q*q - 2 * k * q * cosines)
        return np.sum(weights / gap**power) / 2
    value = quad(integrand, 0, np.inf, epsabs=1e-11, epsrel=1e-10,
                 limit=300)[0]
    return coupling / (2 * np.pi**2) * value


shift_eV = -phonon_sum(0.0, 1)
phonon_number = phonon_sum(0.0, 2)
k_small = 0.05 / radius
kinetic_loss = ((phonon_sum(k_small, 1) - phonon_sum(0.0, 1))
                / (kinetic * k_small**2))
assert abs(shift_eV / (-alpha * phonon_eV) - 1) < 1e-6
assert abs(phonon_number / (alpha / 2) - 1) < 1e-6
# The next term in k makes a relative difference near 0.1 percent
assert abs(kinetic_loss / (alpha / 6) - 1) < 3e-3
mass_linear = 1 + alpha / 6
mass_inverse = 1 / (1 - alpha / 6)

# Lattice cut-off: retained part of the shift


def retained_fraction(radius_nm):
    x_cut = np.pi / spacing_nm * radius_nm
    part = quad(lambda x: 1 / (1 + x*x), 0, x_cut)[0]
    whole = quad(lambda x: 1 / (1 + x*x), 0, np.inf)[0]
    assert abs(part / whole - 2 / np.pi * np.arctan(x_cut)) < 1e-7
    return part / whole


retained = retained_fraction(radius)

# Thermal phonons: absorption shifts nothing at k = 0 but gives a width
thermal_eV = k_B * temperature / e
occupation = 1 / np.expm1(phonon_eV / thermal_eV)
boltzmann = np.exp(-phonon_eV / thermal_eV * np.arange(200))
assert abs(np.sum(np.arange(200) * boltzmann) / np.sum(boltzmann)
           - occupation) < 1e-10
principal = (quad(lambda x: 1 / (x + 1), 0, 2, weight="cauchy", wvar=1)[0]
             + quad(lambda x: 1 / (x*x - 1), 2, np.inf)[0])
assert abs(principal) < 1e-7
eta = 1e-3


def narrow_line(x):
    return eta / np.pi / ((x*x - 1)**2 + eta**2)


delta_weight = (quad(narrow_line, 0, 2, points=[1], limit=500)[0]
                + quad(narrow_line, 2, np.inf)[0])
thermal_width_eV = 2 * alpha * occupation * phonon_eV
golden_rule_eV = (2 * np.pi * occupation * coupling / (2 * np.pi**2)
                  / (phonon_eV * radius) * delta_weight)
assert abs(golden_rule_eV / thermal_width_eV - 1) < 1e-4
thermal_shift_eV = (1 + occupation) * shift_eV
phonon_mobility = e * hbar / (thermal_width_eV * e) / mass * 1e4

# Disorder: Drude scattering time of the film, checked by its steady drift
tau_film = film_mobility * 1e-4 * mass / e
drift = solve_ivp(lambda s, v: e * tau_film / mass * 1e4 - v,
                  (0, 30), [0.0], rtol=1e-9, atol=1e-10)
assert abs(drift.y[0, -1] / film_mobility - 1) < 1e-6
film_width_eV = hbar / tau_film / e
thermal_speed = np.sqrt(3 * k_B * temperature / mass)
free_path_nm = thermal_speed * tau_film * 1e9

# Carrier density whose plasma energy equals the phonon energy
density = eps0 * eps_inf * mass * omega**2 / e**2


def slab_motion(phase, state):
    field = density * e * state[0] / (eps0 * eps_inf)
    return [state[1], -e * field / mass / omega**2]


slab = solve_ivp(slab_motion, (0, np.pi), [1.0, 0.0], rtol=1e-9, atol=1e-10)
assert abs(slab.y[0, -1] + 1) < 1e-6

# Variations of the parameters
alpha_eps = frohlich_alpha(mass_ratio, phonon_eV, 1.05 * eps_inf, eps_s)
alpha_hole = frohlich_alpha(hole_mass_ratio, phonon_eV, eps_inf, eps_s)
radius_hole = polaron_radius_nm(hole_mass_ratio, phonon_eV)
retained_hole = retained_fraction(radius_hole)

print(f"Band mass: {mass_ratio:.1f} m_e")
print(f"LO phonon energy: {1e3*phonon_eV:.1f} meV")
print(f"Electronic dielectric constant: {eps_inf:.1f} (no unit)")
print(f"Static dielectric constant: {eps_s:.1f} (no unit)")
print(f"Rydberg energy: {rydberg_eV:.4f} eV")
print(f"Dielectric factor kappa: {kappa:.6f} (no unit)")
print(f"Root of Rydberg*mass/phonon energy: {root_factor:.4f} (no unit)")
print(f"Frohlich constant alpha: {alpha:.4f} (no unit)")
print(f"Excess of quoted 1.26 over alpha: {100*(1.26/alpha-1):.2f} %")
print(f"TO phonon energy: {1e3*phonon_TO_eV:.2f} meV")
print(f"Alpha if TO energy is misused: {alpha_wrong_TO:.3f} (no unit)")
print(f"Alpha with eps_inf 5 % larger: {alpha_eps:.3f} (no unit)")
print(f"Change of alpha for that: {100*(alpha_eps/alpha-1):.1f} %")
print(f"Polaron radius: {radius:.3f} nm")
print(f"Gaussian test charge width: {width_nm:.1f} nm")
print(f"Relaxation energy, field integral: {1e3*relax_field_eV:.3f} meV")
print(f"Relaxation energy, mode sum: {1e3*relax_modes_eV:.3f} meV")
print(f"Second-order shift: {1e3*shift_eV:.2f} meV")
print(f"Mean phonon number: {phonon_number:.4f} (no unit)")
print(f"Kinetic energy loss, numerical: {kinetic_loss:.4f} (no unit)")
print(f"Kinetic energy loss, alpha/6: {alpha/6:.4f} (no unit)")
print(f"Mass ratio 1+alpha/6: {mass_linear:.3f} (no unit)")
print(f"Mass ratio 1/(1-alpha/6): {mass_inverse:.3f} (no unit)")
print(f"Rough cation spacing: {spacing_nm:.2f} nm")
print(f"Shift retained with lattice cut-off: {100*retained:.1f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {1e3*thermal_eV:.2f} meV")
print(f"Phonon occupation: {occupation:.4f} (no unit)")
print(f"Shift at this temperature: {1e3*thermal_shift_eV:.1f} meV")
print(f"Phonon absorption width: {1e3*thermal_width_eV:.1f} meV")
print(f"Mobility scale e*tau/m from phonon lifetime: {phonon_mobility:.0f} cm2/Vs")
print(f"Rough film mobility: {film_mobility:.0f} cm2/Vs")
print(f"Drude scattering time of film: {1e15*tau_film:.2f} fs")
print(f"Disorder width of film: {1e3*film_width_eV:.0f} meV")
print(f"Thermal mean free path of film: {free_path_nm:.2f} nm")
print(f"Density with plasma = LO energy: {density*1e-6:.2e} cm^-3")
print(f"Heavy-hole mass: {hole_mass_ratio:.1f} m_e")
print(f"Heavy-hole alpha: {alpha_hole:.3f} (no unit)")
print(f"Heavy-hole polaron radius: {radius_hole:.3f} nm")
print(f"Heavy-hole shift retained: {100*retained_hole:.1f} %")
print("PASS")
```

Output:

```
Band mass: 0.3 m_e
LO phonon energy: 50.0 meV
Electronic dielectric constant: 4.0 (no unit)
Static dielectric constant: 9.0 (no unit)
Rydberg energy: 13.6057 eV
Dielectric factor kappa: 0.138889 (no unit)
Root of Rydberg*mass/phonon energy: 9.0352 (no unit)
Frohlich constant alpha: 1.2549 (no unit)
Excess of quoted 1.26 over alpha: 0.41 %
TO phonon energy: 33.33 meV
Alpha if TO energy is misused: 1.537 (no unit)
Alpha with eps_inf 5 % larger: 1.147 (no unit)
Change of alpha for that: -8.6 %
Polaron radius: 1.594 nm
Gaussian test charge width: 1.0 nm
Relaxation energy, field integral: 56.418 meV
Relaxation energy, mode sum: 56.418 meV
Second-order shift: -62.74 meV
Mean phonon number: 0.6274 (no unit)
Kinetic energy loss, numerical: 0.2094 (no unit)
Kinetic energy loss, alpha/6: 0.2091 (no unit)
Mass ratio 1+alpha/6: 1.209 (no unit)
Mass ratio 1/(1-alpha/6): 1.264 (no unit)
Rough cation spacing: 0.33 nm
Shift retained with lattice cut-off: 95.8 %
Temperature: 300 K
Thermal energy: 25.85 meV
Phonon occupation: 0.1690 (no unit)
Shift at this temperature: -73.3 meV
Phonon absorption width: 21.2 meV
Mobility scale e*tau/m from phonon lifetime: 182 cm2/Vs
Rough film mobility: 20 cm2/Vs
Drude scattering time of film: 3.41 fs
Disorder width of film: 193 meV
Thermal mean free path of film: 0.73 nm
Density with plasma = LO energy: 2.18e+18 cm^-3
Heavy-hole mass: 3.0 m_e
Heavy-hole alpha: 3.968 (no unit)
Heavy-hole polaron radius: 0.504 nm
Heavy-hole shift retained: 86.9 %
PASS
```
